**Hedin-Lundqvist potential, mean free path and inner-potential shift**

The program builds U = Σ(p, p²/2) − Σ(kF, kF²/2) with p² = 2W + kF², where Σ is the single-plasmon-pole GW self-energy, W the energy above the Fermi level and kF the local Fermi momentum. The mean free path is 1/(2 Im κ) with κ² = p² − 2U, and Re U is the reduction of the inner potential. Assertions compare the correlation self-energy with direct broadened quadrature, on shell at 30 and 100 eV and, for the real part, at one off-shell point. Others cover static screening, the frequency integral, exchange, the loss threshold and the fast-electron limits. For a layered gas, the local average of κ is asserted to agree with a transfer-matrix Bloch wave in both attenuation and phase. At rs = 2 bohr the output shows a loss threshold at 19.2 eV and a shortest path of 3.19 Å near 42 eV. Re U dips to −2.1 eV near threshold and rises to 8.4 eV at 1000 eV. The infinite path below threshold reflects the absence of separate electron-hole damping in the model.

## Numerical check

```python
"""Hedin-Lundqvist complex potential for photoelectrons.

Result under test: U = Sigma(p,p^2/2) - Sigma(kF,kF^2/2), with
p^2 = 2W+kF^2, gives kappa = sqrt(p^2-2U), mean free path
1/(2 Im kappa) and inner-potential reduction Re U.
Sigma: GW self-energy of the uniform gas with one plasmon pole.
W: energy above the Fermi level; p: local momentum; kF: Fermi momentum;
q: momentum transfer; omega_q: plasmon-pole energy.
All internal quantities are in Hartree atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10


def gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


X24, W24 = gauss(24)
# This map clusters nodes at both panel ends, where logarithms may diverge.
S24 = X24**3 * (10 - 15 * X24 + 6 * X24**2)
DS24 = W24 * 30 * X24**2 * (1 - X24)**2


def plasma_squared(kf):
    return 4 * kf**3 / (3 * np.pi)


def pole_energy(q, kf):
    return np.sqrt(plasma_squared(kf) + kf**2 * q**2 / 3 + q**4 / 4)


def exchange(p, kf):
    if abs(p - kf) < 1e-12:
        return -kf / np.pi
    log = np.log(abs((p + kf) / (p - kf)))
    return -kf / np.pi * (1 + (kf**2 - p**2) / (2 * p * kf) * log)


def correlation_real(p, energy, kf):
    """Real correlation self-energy, on or off shell."""
    wp2, b, ef = plasma_squared(kf), kf**2 / 3, kf**2 / 2
    d = energy - p**2 / 2
    roots = np.roots([p, b + d - p**2, -2 * d * p, wp2 - d**2])
    end = 2 * (p + kf)
    points = [0.0, abs(p - kf), p + kf]
    points += list(np.abs(roots.real)) + list(np.geomspace(1e-3, end, 12))
    disc = (energy - ef)**2 - wp2 + b**2
    if disc > 0:
        u = -2 * b + 2 * np.sqrt(disc)
        if u > 0:
            points.append(np.sqrt(u))
    edges = [0.0]
    for point in sorted(points):
        if point - edges[-1] > 1e-7:
            edges.append(point)
    edges = np.array(edges)
    width = np.diff(edges)
    q = (edges[:-1, None] + width[:, None] * S24).ravel()
    weight = (width[:, None] * DS24).ravel()
    q = np.concatenate((q, edges[-1] / X24))
    weight = np.concatenate((weight, W24 * edges[-1] / X24**2))
    om = pole_energy(q, kf)
    low, high = (p - q)**2 / 2, (p + q)**2 / 2
    empty = np.log(np.abs((energy - om - np.maximum(low, ef)) /
                          (energy - om - np.maximum(high, ef))))
    filled = np.log(np.abs((energy + om - np.minimum(low, ef)) /
                           (energy + om - np.minimum(high, ef))))
    return wp2 / (2 * np.pi * p) * np.sum(
        weight * (empty + filled) / (q * om))


def correlation_imag(p, kf):
    """On-shell imaginary part from the elementary integral."""
    wp2, b = plasma_squared(kf), kf**2 / 3
    wp, excess = np.sqrt(wp2), (p**2 - kf**2) / 2
    if excess <= wp:
        return 0.0
    roots = np.roots([p, -(p**2 - b), 0, wp2])
    good = np.sort([r.real for r in roots
                    if abs(r.imag) < 1e-9 and r.real > 0])
    if len(good) < 2:
        return 0.0
    limit = np.sqrt(-2 * b + 2 * np.sqrt(b**2 - wp2 + excess**2))
    qlow, qhigh = good[0], min(good[1], limit)
    if qhigh <= qlow:
        return 0.0

    def primitive(q):
        return np.log((2 * wp2 + b * q**2 +
                       2 * wp * pole_energy(q, kf)) / q**2)
    return -wp / (4 * p) * (primitive(qlow) - primitive(qhigh))


def fermi_sigma(kf):
    return exchange(kf, kf) + correlation_real(kf, kf**2 / 2, kf)


def potential(excess, kf):
    p = np.sqrt(2 * excess + kf**2)
    real = exchange(p, kf) + correlation_real(p, p**2 / 2, kf)
    return p, real - fermi_sigma(kf) + 1j * correlation_imag(p, kf)


def wave_number(excess, kf):
    p, u = potential(excess, kf)
    return np.sqrt(p**2 - 2 * u)


def free_path(excess, kf):
    decay = wave_number(excess, kf).imag
    return 1 / (2 * decay) if decay > 1e-14 else np.inf


def direct_correlation(p, energy, kf, eta):
    """Broadened definition, integrated over q and the angle cosine."""
    x, wx = gauss(2500)
    y, wy = gauss(300)
    edges = sorted([0, 0.4, p - kf, p + kf, 2 * p + 2])
    panels = [(a + (c - a) * y, (c - a) * wy)
              for a, c in zip(edges[:-1], edges[1:])]
    t, wt = gauss(60)
    panels.append((edges[-1] / t, wt * edges[-1] / t**2))
    total = 0j
    for q, wq in panels:
        om = pole_energy(q, kf)
        split = np.clip((kf**2 - p**2 - q**2) / (2 * p * q), -1, 1)
        angle = np.zeros(len(q), complex)
        for start, stop, sign in ((split, np.ones_like(q), -1),
                                  (-np.ones_like(q), split, 1)):
            span = stop - start
            mu = start[:, None] + span[:, None] * x
            ek = (p**2 + q[:, None]**2 + 2 * p * q[:, None] * mu) / 2
            den = energy - ek + sign * (om[:, None] - 1j * eta)
            angle += span * ((1 / den) @ wx)
        total += np.sum(wq * angle / om)
    return plasma_squared(kf) / (2 * np.pi) * total


rs = 2.0
kf = (9 * np.pi / 4)**(1 / 3) / rs
ef, wp = kf**2 / 2, np.sqrt(plasma_squared(kf))
mu_xc = fermi_sigma(kf)

# Thomas-Fermi limit against the static Lindhard response integral.
q = 0.05 * kf
integral = quad(lambda k: k * np.log(abs((2*k + q) / (2*k - q))),
                0, kf, points=[q / 2], limit=200)[0]
lindhard = 4 * integral / (np.pi * q**3)
pole_static = 1 / (1 - wp**2 / pole_energy(q, kf)**2) - 1
assert abs(pole_static / lindhard - 1) < 0.005

# Frequency convolution on the imaginary axis, for empty and filled states.
for state in (ef + 0.4, ef - 0.2):
    gap, om = ef - state, pole_energy(0.7, kf)
    rotated = 2 * quad(lambda v: wp**2 / (2*np.pi) * gap /
                       ((v*v + om*om) * (gap*gap + v*v)), 0, np.inf)[0]
    sign = -1 if state > ef else 1
    assert abs(rotated - wp**2 / (2*om) / (gap + sign*om)) < 1e-7

# Bare exchange from its momentum integral.
xg, wg = gauss(100)
k, cosine = kf * xg[:, None], 2 * xg[None, :] - 1
p_test = 1.8 * kf
kernel = k**2 / (p_test**2 + k**2 - 2 * p_test * k * cosine)
direct_x = -2 * kf / np.pi * (wg @ kernel @ wg)
assert abs(direct_x - exchange(p_test, kf)) < 1e-8

# Broadening is removed by linear extrapolation; its remainder is quadratic.
checks = []
for ev, offset in ((30, 0), (100, 0), (100, 0.3)):
    p = np.sqrt(2 * ev / EV + kf**2)
    energy = p**2 / 2 + offset
    direct = (2 * direct_correlation(p, energy, kf, 0.01) -
              direct_correlation(p, energy, kf, 0.02))
    real = correlation_real(p, energy, kf)
    assert abs(direct.real - real) < 1e-3
    if offset == 0:
        imag = correlation_imag(p, kf)
        assert abs(direct.imag - imag) < 1e-3
        checks.append((ev, direct * EV, (real + 1j * imag) * EV))

# Emission threshold against a scan of every allowed momentum transfer.
p_thr = brentq(lambda p: (p*p - kf*kf)/2 - pole_energy(p-kf, kf), kf, 3)
threshold = (p_thr**2 - kf**2) / 2
q_scan = np.linspace(1e-4, 4, 40001)
for factor, expected in ((0.99, False), (1.01, True)):
    excess = factor * threshold
    p = np.sqrt(2 * excess + kf**2)
    allowed = np.any(pole_energy(q_scan, kf) <
                     np.minimum(excess, p*q_scan - q_scan**2/2))
    assert allowed == expected
    assert (correlation_imag(p, kf) < 0) == expected


# Fast-electron limits; the real-part remainder decreases with momentum.
def fast_path(p):
    return 2 * p**2 / (wp * np.log(4 * p**2 / (wp + kf**2 / 3)))


for p in (30, 100):
    assert abs(p / (2 * abs(correlation_imag(p, kf))) /
               fast_path(p) - 1) < 0.005
deviation = [abs(correlation_real(p, p*p/2, kf) * p /
                 (-np.pi * wp / 4) - 1) for p in (40, 80)]
assert deviation[1] < 0.03 and deviation[1] < 0.7 * deviation[0]

# Locate the shortest path and the lowest inner-potential shift.
grid = np.arange(np.ceil(threshold * EV) + 1, 301, 2)
paths = np.array([free_path(e / EV, kf) for e in grid])
best = int(np.argmin(paths))
assert 0 < best < len(grid) - 1
minimum = minimize_scalar(lambda e: free_path(e / EV, kf),
                          bounds=(grid[best-1], grid[best+1]),
                          method="bounded")
assert minimum.fun <= paths.min() * (1 + 1e-6)
shift_grid = np.arange(1, 151)
shifts = np.array([potential(e / EV, kf)[1].real * EV for e in shift_grid])
lowest = int(np.argmin(shifts))

# Effect of the real part of dSigma/dp alone, at fixed energy. The imaginary
# part is larger here and, multiplied by Re U, also changes the path at this
# order, so the result is not the full first-order nonlocal correction.
excess = 100 / EV
p100, u100 = potential(excess, kf)
step = 0.01
slope = (exchange(p100+step, kf) - exchange(p100-step, kf) +
         correlation_real(p100+step, p100**2/2, kf) -
         correlation_real(p100-step, p100**2/2, kf)) / (2 * step)
nonlocal_factor = 1 + slope / p100
first_order = p100 / (2 * abs(u100.imag))

# Layered gas: propagate the wave through one period and diagonalize.
period, modulation, slices = 4.0, 0.5, 80
h = period / slices
z = (np.arange(slices) + 0.5) * h
local_kf = kf * (1 + modulation * np.cos(2*np.pi*z/period))**(1/3)
local_data = [potential(excess, value) for value in local_kf]
local_p = np.array([item[0] for item in local_data])
local_u = np.array([item[1] for item in local_data])
kappa = np.sqrt(local_p**2 - 2 * local_u)
transfer = np.eye(2, dtype=complex)
for value in kappa:
    c, s = np.cos(value * h), np.sin(value * h)
    transfer = np.array([[c, s/value], [-value*s, c]]) @ transfer
eigenvalues = np.linalg.eigvals(transfer)
forward = eigenvalues[np.argmin(abs(eigenvalues))]
bloch_path = -period / (2 * np.log(abs(forward)))
local_path = 1 / (2 * np.mean(kappa.imag))
phase_error = np.angle(forward * np.exp(-1j * np.sum(kappa.real) * h))
assert abs(bloch_path / local_path - 1) < 0.02
assert abs(phase_error) < 0.02

print(f"Density parameter rs = {rs:.1f} bohr")
print(f"Fermi momentum = {kf:.5f} 1/bohr")
print(f"Fermi energy = {ef*EV:.3f} eV")
print(f"Plasmon energy at q=0 = {wp*EV:.3f} eV")
print(f"Exchange at kF = {exchange(kf,kf)*EV:.3f} eV")
print(f"Correlation at kF = {(mu_xc-exchange(kf,kf))*EV:.3f} eV")
print(f"Total Sigma at kF = {mu_xc*EV:.3f} eV")
print(f"Emission threshold W = {threshold*EV:.3f} eV")
print(f"Threshold momentum transfer = {p_thr-kf:.4f} 1/bohr")
print("W(eV) p(1/bohr) Sx(eV) ReSc(eV) ImS(eV) ReU(eV) path(A)")
for ev in (10, 20, 30, 50, 100, 200, 500, 1000):
    p, u = potential(ev / EV, kf)
    print(f"{ev:4d} {p:.4f} {exchange(p,kf)*EV:.3f} "
          f"{correlation_real(p,p*p/2,kf)*EV:.3f} {u.imag*EV:.3f} "
          f"{u.real*EV:.3f} {free_path(ev/EV,kf)*ANG:.3f}")
print(f"Shortest path = {minimum.fun*ANG:.3f} A")
print(f"Energy W of shortest path = {minimum.x:.1f} eV")
print(f"Lowest ReU for W=1..150 eV = {shifts[lowest]:.3f} eV")
print(f"Energy W of lowest ReU = {shift_grid[lowest]} eV")
for ev, direct, formula in checks:
    print(f"W={ev} eV direct Sc: {direct.real:.3f}, {direct.imag:.3f} eV")
    print(f"W={ev} eV formula Sc: {formula.real:.3f}, {formula.imag:.3f} eV")
p1000 = np.sqrt(2 * 1000 / EV + kf**2)
print(f"Fast-limit path at W=1000 eV = {fast_path(p1000)*ANG:.3f} A")
print(f"ReSc/fast limit - 1, size at p=40/bohr = {deviation[0]:.5f}")
print(f"ReSc/fast limit - 1, size at p=80/bohr = {deviation[1]:.5f}")
print(f"First-order path at W=100 eV = {first_order*ANG:.3f} A")
print(f"Factor from Re dSigma/dp at W=100 eV = {nonlocal_factor:.4f}")
print(f"Path with Re dSigma/dp only = {first_order*nonlocal_factor*ANG:.3f} A")
print(f"Layer period = {period:.1f} bohr; modulation = {modulation:.2f}")
print(f"Layer kF min, max = {local_kf.min():.4f}, {local_kf.max():.4f} 1/bohr")
print(f"Layer mean ReU at W=100 eV = {local_u.real.mean()*EV:.3f} eV")
print(f"Layer mean ImU at W=100 eV = {local_u.imag.mean()*EV:.3f} eV")
print(f"Layer path from local kappa = {local_path*ANG:.4f} A")
print(f"Layer path from Bloch wave = {bloch_path*ANG:.4f} A")
print(f"Layer phase difference = {phase_error:.6f} rad")
print("finished without a failed check")
```

Printed output:

```
Density parameter rs = 2.0 bohr
Fermi momentum = 0.95958 1/bohr
Fermi energy = 12.528 eV
Plasmon energy at q=0 = 16.664 eV
Exchange at kF = -8.312 eV
Correlation at kF = -1.726 eV
Total Sigma at kF = -10.037 eV
Emission threshold W = 19.249 eV
Threshold momentum transfer = 0.5687 1/bohr
W(eV) p(1/bohr) Sx(eV) ReSc(eV) ImS(eV) ReU(eV) path(A)
  10 1.2868 -3.546 -6.451 0.000 0.040 inf
  20 1.5462 -2.333 -9.787 -0.652 -2.083 17.601
  30 1.7680 -1.743 -8.919 -3.643 -0.625 3.523
  50 2.1438 -1.159 -7.153 -4.696 1.726 3.243
 100 2.8759 -0.631 -5.137 -4.789 4.269 4.242
 200 3.9523 -0.331 -3.624 -4.303 6.083 6.518
 500 6.1376 -0.136 -2.263 -3.424 7.638 12.808
1000 8.6267 -0.069 -1.583 -2.778 8.385 22.264
Shortest path = 3.190 A
Energy W of shortest path = 42.0 eV
Lowest ReU for W=1..150 eV = -2.109 eV
Energy W of lowest ReU = 21 eV
W=30 eV direct Sc: -8.919, -3.643 eV
W=30 eV formula Sc: -8.919, -3.643 eV
W=100 eV direct Sc: -5.137, -4.789 eV
W=100 eV formula Sc: -5.137, -4.789 eV
Fast-limit path at W=1000 eV = 22.252 A
ReSc/fast limit - 1, size at p=40/bohr = 0.00945
ReSc/fast limit - 1, size at p=80/bohr = 0.00472
First-order path at W=100 eV = 4.324 A
Factor from Re dSigma/dp at W=100 eV = 1.0565
Path with Re dSigma/dp only = 4.568 A
Layer period = 4.0 bohr; modulation = 0.50
Layer kF min, max = 0.7618, 1.0983 1/bohr
Layer mean ReU at W=100 eV = 4.227 eV
Layer mean ImU at W=100 eV = -4.702 eV
Layer path from local kappa = 4.3230 A
Layer path from Bloch wave = 4.3233 A
Layer phase difference = -0.000093 rad
finished without a failed check
```
